**Question**

I am comparing two coupled-cluster calculations on a half-filled dimerized Hubbard ring of \(N\) cells with sites A and B:

\[
H=-\sum_{n\sigma}\left[v\,c^\dagger_{nA\sigma}c_{nB\sigma}+w\,c^\dagger_{n+1,A\sigma}c_{nB\sigma}+\text{h.c.}\right]+U\sum_{ns}n_{ns\uparrow}n_{ns\downarrow},\qquad v>w>0 .
\]

One calculation treats the two-site cell with \(N\) k points. The other treats all \(2N\) sites as one supercell at its Gamma point. I am told that closed-shell CCSD must give the same answer in both, but I cannot see why. The supercell has many more amplitudes. They are real, while my mesh amplitudes are complex, and no entry of one list resembles an entry of the other.

Is the equality an identity or an approximation, and what does it require? How do I convert one set of amplitudes into the other, with the right powers of \(N\)? And does the mesh calculation have a smaller finite-size error? A case with numbers, say \(N=3\), would help.

**Answer**

It is an identity, provided that both calculations use the same Hamiltonian, the same reference determinant and corresponding solutions of the nonlinear CCSD equations. The mesh calculation is the supercell calculation in Bloch orbitals, with the amplitudes that vanish by symmetry left out. I take the lattice constant as 1, so \(k\) is dimensionless.

**1. The mesh and the reference**

A Gamma-point orbital of the supercell repeats after \(N\) cells. A Bloch wave with factor \(e^{ikn}\) does so if \(e^{ikN}=1\), hence

\[
k=\frac{2\pi m}{N},\qquad m=0,\dots,N-1 .
\]

The mesh must therefore contain \(k=0\). Put \(c_{ns}=N^{-1/2}\sum_k e^{ikn}c_{ks}\), where \(n\) is the cell index for both sites. In the hopping between cells, the factors \(e^{-ik(n+1)}e^{ikn}\) leave \(e^{-ik}\), so the hopping part is

\[
-\sum_{k\sigma}\left[g(k)\,c^\dagger_{kA\sigma}c_{kB\sigma}+\text{h.c.}\right],\qquad g(k)=v+we^{-ik}=|g_k|e^{-i\phi_k}.
\]

Its eigenvectors are

\[
u_o=\frac{1}{\sqrt2}\begin{pmatrix}1\\ e^{i\phi_k}\end{pmatrix},\qquad
u_v=\frac{1}{\sqrt2}\begin{pmatrix}1\\ -e^{i\phi_k}\end{pmatrix},
\]

with energies \(-|g_k|\) and \(+|g_k|\). For the first, the upper component of the matrix product is \(-g e^{i\phi}/\sqrt2=-|g|/\sqrt2\), and the lower one is \(-g^*/\sqrt2=-|g|e^{i\phi}/\sqrt2\). For the second, the upper component changes sign and the lower one does not, which gives \(+|g|\).

Fill the lower band with both spins. Each site then holds \(N^{-1}\sum_k\tfrac12=\tfrac12\) electron per spin. The restricted mean field of \(U\) is \(U/2\) on every site, a constant shift that leaves the orbitals unchanged. They are thus self-consistent RHF orbitals, separated by a gap because \(|g_k|\ge v-w>0\). With \(U/4\) from each of the \(2N\) sites,

\[
E_{\rm HF}=-2\sum_k|g_k|+\frac{NU}{2}.
\]

This determinant \(\Phi\) is the common reference. A supercell calculation that settled on a determinant with broken translation symmetry would be a different calculation.

**2. Integrals and momentum conservation**

The orbitals on the ring are \(\psi_{kp}(n,s)=N^{-1/2}e^{ikn}u_{ps}(k)\), with \(p=o,v\). For an excitation \(i,j\to a,b\), the on-site repulsion gives

\[
\langle ab|ij\rangle=\frac{U}{N^2}\sum_n e^{in(k_i+k_j-k_a-k_b)}\sum_s u^*_{as}u^*_{bs}u_{is}u_{js}.
\]

The sum over \(n\) is \(N\) if \(k_a+k_b=k_i+k_j\) modulo \(2\pi\), and zero otherwise. Site A contributes \(\tfrac14\) to the sum over \(s\). On site B the two minus signs of the empty orbitals cancel. Therefore

\[
I(k_i,k_j;k_a)=\frac{U}{4N}\left(1+e^{i\Delta}\right),\qquad
\Delta=\phi_{k_i}+\phi_{k_j}-\phi_{k_a}-\phi_{k_b},
\]

where \(k_b\) is fixed by the other three. Since the phase \(e^{ikn}\) uses the cell index, the orbitals do not change under \(k\to k+2\pi\), and wrapping a momentum back into the mesh adds no phase.

**3. Why the smaller set of equations is enough**

Let \(E_{ai}=\sum_\sigma b^\dagger_{a\sigma}b_{i\sigma}\), where \(b\) refers to the orbitals. The closed-shell cluster operator is

\[
T=\sum_{ia}t_i^aE_{ai}+\frac12\sum_{ijab}t_{ij}^{ab}E_{ai}E_{bj},\qquad t_{ij}^{ab}=t_{ji}^{ba}.
\]

Both \(H\) and \(T\) are built from spin-summed operators \(E_{pq}\), whose commutators are again such operators. On \(\Phi\), an operator that removes an electron from an empty orbital gives zero, and \(E_{ij}\) gives \(2\delta_{ij}\). Moving these operators to the right leaves products of \(E_{ai}\):

\[
e^{-T}He^{T}\Phi=\Big[E+\sum R_i^aE_{ai}+\frac12\sum R_{ij}^{ab}E_{ai}E_{bj}+\dots\Big]\Phi .
\]

The dots are triple and higher excitations. CCSD demands \(R_i^a=0\) and \(R_{ij}^{ab}=0\), and \(E\) is its energy. Projection on a determinant with \(i\to a\) for spin up and \(j\to b\) for spin down gives \(R_{ij}^{ab}\). Two equal spins give \(R_{ij}^{ab}-R_{ij}^{ba}\), so they add no condition.

Now let \(S\) shift everything by one cell. It multiplies \(b^\dagger_k\) by \(e^{-ik}\) and \(b_k\) by \(e^{ik}\), so a double excitation operator acquires

\[
e^{-i(k_a+k_b-k_i-k_j)} .
\]

Keep in \(T\) the amplitudes for which this factor is 1, and likewise the singles with \(k_a=k_i\). Then \(T\) commutes with \(S\). So does \(H\), and \(\Phi\) changes by a phase alone. The vector \(e^{-T}He^T\Phi\) has the same shift eigenvalue as \(\Phi\), whereas a momentum-violating determinant has a different one. Its residual therefore vanishes without being imposed.

The mesh unknowns are \(t(k)\) and \(t(k_i,k_j;k_a)\), which is \(N+N^3\) numbers. A solution for them solves all \(N^2+N^4\) supercell equations in Bloch orbitals. For \(N=3\) the counts are 30 and 90; the other 60 amplitudes are zero in this basis.

**4. Why real supercell orbitals change nothing**

A supercell program uses other orbitals,

\[
\tilde\psi_{\tilde\imath}=\sum_i\psi_iO_{i\tilde\imath},\qquad
\tilde\psi_{\tilde a}=\sum_a\psi_aV_{a\tilde a},
\]

with unitary \(O\) and \(V\). Occupied orbitals mix among themselves, and so do empty ones. Inverting the relations for the operators gives

\[
b_i=\sum_{\tilde\imath}O_{i\tilde\imath}\tilde b_{\tilde\imath},\qquad
b_a^\dagger=\sum_{\tilde a}V^*_{a\tilde a}\tilde b^\dagger_{\tilde a}.
\]

Inserted into \(T\), they yield the same operator with new coefficients:

\[
\tilde t_{\tilde\imath}^{\tilde a}=\sum_{ia}O_{i\tilde\imath}V^*_{a\tilde a}t_i^a,\qquad
\tilde t_{\tilde\imath\tilde\jmath}^{\tilde a\tilde b}=\sum_{ijab}O_{i\tilde\imath}O_{j\tilde\jmath}V^*_{a\tilde a}V^*_{b\tilde b}t_{ij}^{ab}.
\]

The residuals in section 3 multiply the same operators, so they transform in the same linear, invertible way. Singles stay singles and doubles stay doubles. If all residuals vanish in one basis, they vanish in the other. The determinant changes at most by a phase, which drops out of the energy. Hence

\[
E_{\rm supercell}=N\,E_{\rm cell},
\]

where \(E_{\rm cell}\) is the mesh energy per cell.

The converse needs a condition. A supercell solution corresponds to a mesh solution if its \(T\) commutes with \(S\), since only then do the momentum-violating amplitudes vanish. The usual iteration from zero amplitudes preserves this property: the residuals inherit the symmetry of \(T\), and the orbital-energy denominators come from a mean-field Hamiltonian that also commutes with \(S\). If the nonlinear equations have a solution that breaks the symmetry, it has no counterpart on this mesh.

**5. The Fourier transform of the amplitudes**

Choose one localized (Wannier) orbital per band and cell:

\[
\chi_{Rp}=\frac{1}{\sqrt N}\sum_k e^{-ikR}\psi_{kp}.
\]

This is a rotation of the type above, with \(O_{kR}=V_{kR}=N^{-1/2}e^{-ikR}\). An occupied index therefore brings \(e^{-ikR}\) and an empty one \(e^{+ikR}\). Each index also brings \(N^{-1/2}\), so singles carry \(N^{-1}\) and doubles \(N^{-2}\):

\[
T(R_i;R_a)=\frac1N\sum_k e^{ik(R_a-R_i)}\,t(k),
\]

\[
T(R_i,R_j;R_a,R_b)=\frac1{N^2}\sum_{k_ik_jk_a}e^{i(k_aR_a+k_bR_b-k_iR_i-k_jR_j)}\,t(k_i,k_j;k_a).
\]

Moving all cells by one multiplies each term of the second sum by \(e^{i(k_a+k_b-k_i-k_j)}=1\). The result depends on relative positions alone, so one cell may be fixed at the origin in the inverse:

\[
t(k)=\sum_R e^{-ikR}\,T(0;R),
\]

\[
t(k_i,k_j;k_a)=\frac1N\sum_{R_jR_aR_b}e^{-i(k_aR_a+k_bR_b-k_jR_j)}\,T(0,R_j;R_a,R_b).
\]

The inverse doubles transform starts with \(N^{-2}\) and four position sums. Fixing \(R_i=0\) replaces one sum by a factor \(N\), which leaves \(N^{-1}\).

If your supercell program prints amplitudes in its canonical orbitals, first rotate them with the formulas of section 4. At \(k\) and \(-k\) the energies are equal, so a program may return any real mixture of that pair. A direct comparison of array entries then has no meaning.

**6. Why the mesh amplitudes are complex**

Because \(\phi_{-k}=-\phi_k\), we have \(\psi_{-k}=\psi_k^*\), and the Wannier orbitals are real. For the solution reached from zero in real orbitals, the \(T(\dots)\) are real too. Conjugating the inverse transforms gives

\[
t(-k)=t(k)^*,\qquad t(-k_i,-k_j;-k_a)=t(k_i,k_j;k_a)^* .
\]

Inversion, which exchanges \(A_n\) with \(B_{-n}\), is also a symmetry. Applied to the orbitals of section 1, it gives

\[
\psi_{ko}\to e^{i\phi_k}\psi_{-k,o},\qquad \psi_{kv}\to-e^{i\phi_k}\psi_{-k,v}.
\]

Both \(H\) and the mean-field Hamiltonian commute with inversion, and \(\Phi\) changes by a phase alone, so by the argument of section 4 the iteration from zero keeps \(T\) invariant under it. In a single excitation the phase of \(b^\dagger_{kv}\) cancels that of \(b_{ko}\) and a minus sign remains, so \(t(-k)=-t(k)\). Together with reality this makes \(t(k)\) purely imaginary, and zero at \(k=0\) and \(k=\pi\). In a double excitation the two minus signs cancel and the phases leave \(e^{-i\Delta}\). Thus

\[
t(k_i,k_j;k_a)^*=e^{-i\Delta}\,t(k_i,k_j;k_a).
\]

The same symmetries simplify the energy. The hopping and mean field do not connect \(\Phi\) to single excitations, and the repulsion connects it to opposite-spin doubles. Their coefficient in \(e^T\Phi\) is \(t_{ij}^{ab}+t_i^at_j^b\). The product of singles has \(k_a=k_i\) and \(k_b=k_j\), hence \(\Delta=0\) and \(I=U/2N\). It contributes \((U/2N)[\sum_kt(k)]^2\), which is zero because \(t(k)\) is odd. The correlation energy of the supercell becomes

\[
E_c=\sum_{k_ik_jk_a}t\,I^*=\frac{U}{4N}\sum_{k_ik_jk_a}\left(t+e^{-i\Delta}t\right)=\frac{U}{4N}\sum_{k_ik_jk_a}(t+t^*).
\]

By the Fourier map at zero positions, \(\sum t=N^2T(0,0;0,0)\), which is real. Therefore

\[
\frac{E_c}{N}=\frac U2\,T(0,0;0,0).
\]

In this model, for the symmetric solution, one Wannier amplitude fixes the correlation energy per cell. The singles still matter indirectly, since they enter the equations that determine the doubles.

**7. Numbers for three cells**

Take \(v=1\) eV, \(w=0.5\) eV and \(U=2\) eV. At \(m=0\), \(|g|=1.5\) eV and \(\phi=0\). At \(m=1,2\), \(|g|=0.866025\) eV and \(\phi=\pm0.523599=\pm\pi/6\). The reference energy is

\[
E_{\rm HF}=-2(1.5+2\times0.866025)+3=-3.4641\ \text{eV}.
\]

To first order in the repulsion beyond the mean field, the doubles equation is \(0=I+Dt\). Here \(D\) is the energy of the two empty orbitals minus that of the two occupied ones:

\[
t^{(1)}=-\frac{I}{|g_{k_i}|+|g_{k_j}|+|g_{k_a}|+|g_{k_b}|}.
\]

Consider \(m_i=m_j=1\), \(m_a=0\), \(m_b=2\). Then \(\Delta=\pi/6+\pi/6-0+\pi/6=\pi/2\), and

\[
I=\frac{2}{12}(1+i)=0.166667(1+i)\ \text{eV},
\]

\[
t^{(1)}=-\frac{0.166667(1+i)}{3\times0.866025+1.5}=-0.040669(1+i).
\]

Full CCSD changes this to \(-0.040775(1+i)\). The relation \(t^*=e^{-i\Delta}t\) of section 6 makes \(t\) a real multiple of \(e^{i\Delta/2}\), here of \(1+i\), so only its size and sign can change. In this case the sign stays the same as well.

The converged singles are \(t(0)=0\) and \(t(\pm2\pi/3)=\pm0.038088\,i\). Their transform to neighbouring cells is

\[
T(0;1)=\frac{0.038088\,i}{3}\left(e^{2\pi i/3}-e^{-2\pi i/3}\right)=-\frac{2(0.038088)}{3}\sin\frac{2\pi}{3}=-0.02199 .
\]

The supercell amplitude, rotated to the same Wannier orbitals, is also \(-0.02199\). For the doubles, both routes give \(T(0,0;0,0)=-0.197363\). Since \(U/2=1\) eV, the correlation energy should be \(-0.197363\) eV per cell, or \(-0.592089\) eV for three cells. The supercell calculation gives that value.

The total energies agree as well:

\[
E_{\rm cell}=-1.352064\ \text{eV},\qquad E_{\rm supercell}=3E_{\rm cell}=-4.056191\ \text{eV}.
\]

The exact ground-state energy of the same ring is \(-4.059529\) eV, about 0.0033 eV lower. The two CCSD results therefore agree although CCSD is not exact here.

The case \(N=1\) can be done by hand. With two electrons, inversion removes the single excitation and leaves \(\Phi\) and one double excitation. Their energies are \(U/2\mp2(v+w)\) and their coupling is \(U/2\), so CCSD is exact:

\[
E=\frac U2-\sqrt{4(v+w)^2+\frac{U^2}{4}}=1-\sqrt{10}=-2.1623\ \text{eV}.
\]

The accompanying program solves the mesh equations from Bloch data of the primitive cell and compares them with a separate real-orbital supercell calculation. For \(N=2,3,4\) it tests the energies and every amplitude, in both Bloch and Wannier form.

**8. What happens to the finite-size error**

It is unchanged, because the two calculations describe the same finite ring. The mesh saves unknowns. To approach the infinite chain you must increase \(N\) in either calculation. Energies per cell, in eV:

| \(N\) | RHF | CCSD correlation | Total |
|---:|---:|---:|---:|
| 2 | -1.00000 | -0.25053 | -1.25053 |
| 3 | -1.15470 | -0.19736 | -1.35206 |
| 4 | -1.11803 | -0.21319 | -1.33123 |
| 6 | -1.12593 | -0.20881 | -1.33475 |
| 8 | -1.12691 | -0.20809 | -1.33500 |
| 10 | -1.12706 | -0.20796 | -1.33502 |

Relative to \(N=10\), the three-cell total is too low by 0.0170 eV. Its RHF part is too low by 0.0276 eV and its correlation part too high by 0.0106 eV, so the two errors partly cancel. From \(N=8\) to \(N=10\) the total changes by about \(2\times10^{-5}\) eV. These figures belong to a gapped chain with on-site repulsion and say nothing about the rate for a long-range interaction.

Two mismatches can spoil a comparison:

- **A shifted mesh.** With \(k=2\pi(m+\tfrac12)/N\), one has \(e^{ikN}=-1\). The matching supercell is antiperiodic, with the sign of one hopping across its boundary reversed. For \(N=3\) both of these calculations give \(-1.319012\) eV per cell, against \(-1.352064\) eV for the periodic ring.
- **Different integrals.** With a long-range Coulomb interaction, the mesh and supercell programs must treat the zero-momentum term alike. Otherwise their Hamiltonians differ, and the argument above no longer applies.

## Output of the numerical check

The listing of the program is left out; the values it computed are these.

```
hopping in cell, between cells, U: 1.0, 0.5, 2.0 eV
N=1 energy: mesh CCSD -2.16227766, closed form -2.16227766 eV
N=3 mesh: k (rad), |g| (eV), phi (rad)
  m=0: 0.000000, 1.500000, -0.000000
  m=1: 2.094395, 0.866025, +0.523599
  m=2: 4.188790, 0.866025, -0.523599
Total energy per cell (eV): mesh CCSD, supercell CCSD
  N=2: -1.25052816, -1.25052816
  N=3: -1.35206370, -1.35206370
  N=4: -1.33122757, -1.33122757
N=3 supercell RHF energy: -3.46410162 eV
N=3 supercell MP2 correlation energy: -0.60118707 eV
N=3 supercell CCSD correlation energy: -0.59208948 eV
N=3 supercell CCSD total energy: -4.05619110 eV
N=3 supercell exact total energy: -4.05952865 eV
N=3 unknowns: mesh 30, supercell 90
N=3 mesh singles t(k), dimensionless
  m=0: -0.000000 +0.000000i
  m=1: -0.000000 +0.038088i
  m=2: -0.000000 -0.038088i
N=3 mesh doubles (mi,mj;ma,mb): integral in eV, then
  first-order and CCSD amplitude, dimensionless
  (0, 0, 0, 0): +0.333333 +0.000000i
    -0.055556 +0.000000i; -0.059063 +0.000000i
  (0, 0, 1, 2): +0.333333 +0.000000i
    -0.070442 +0.000000i; -0.061592 +0.000000i
  (1, 1, 0, 2): +0.166667 +0.166667i
    -0.040669 -0.040669i; -0.040775 -0.040775i
  (1, 2, 1, 2): +0.333333 +0.000000i
    -0.096225 +0.000000i; -0.082571 -0.000000i
N=3 Wannier singles (Ri;Ra): Fourier map, supercell
  (0, 0): -0.000000, -0.000000
  (0, 1): -0.021990, -0.021990
  (0, 2): +0.021990, +0.021990
N=3 Wannier doubles (Ri,Rj;Ra,Rb): Fourier map, supercell
  (0, 0, 0, 0): -0.197363, -0.197363
  (0, 1, 0, 1): -0.020324, -0.020324
  (0, 1, 1, 0): -0.029017, -0.029017
  (0, 0, 1, 1): -0.011631, -0.011631
Largest amplitude deviation: Bloch form, Wannier form
  N=2: 1.7e-09, 1.1e-09
  N=3: 7.9e-11, 5.6e-11
  N=4: 3.4e-11, 2.7e-11
N=3 half-shifted mesh, energy per cell: -1.31901192 eV
N=3 antiperiodic supercell, energy per cell: -1.31901192 eV
Size dependence per cell (eV): RHF, CCSD correlation, total
  N=2: -1.000000, -0.250528, -1.250528
  N=3: -1.154701, -0.197363, -1.352064
  N=4: -1.118034, -0.213194, -1.331228
  N=6: -1.125934, -0.208814, -1.334748
  N=8: -1.126907, -0.208090, -1.334997
  N=10: -1.127057, -0.207959, -1.335015
checks complete
```
